# Vibrational Si–H Bond Breaking under Steady and Pulsed Current

**The setting.** A hydrogen atom bound to silicon at a Si/SiO$_2$ interface vibrates against its silicon neighbour. Passing electrons can each deposit one vibrational quantum $\hbar\omega$. The vibration loses its energy to the lattice, but occasionally several quanta accumulate and the bond breaks.

Describe the bond by levels $n=0,1,\dots,N-1$, and count it as permanently broken once it reaches level $N$. For a current density $J$ and a fixed excitation cross section $\sigma$, let

$$s=\frac{J\sigma}{e},\qquad \gamma=\frac1\tau,\qquad x=\frac{s}{\gamma},$$

where $\tau$ is the lifetime of the first excited level. The step rates are

$$n\to n+1:\ (n+1)s,\qquad n\to n-1:\ n(\gamma+s).$$

The factors $n+1$ and $n$ are the squared matrix elements of the harmonic oscillator coordinate, relative to that of the $0\leftrightarrow1$ transition. The current appears in the downward rate too, because an electron can also take a quantum away. Giving this process the same strength $s$ as excitation is a simplifying assumption, since any electron can remove a quantum but only those with energy above $\hbar\omega$ can deposit one. Heat-driven upward steps and multi-quantum jumps are left out until part (f).

## (a) Steady current

**Question.** Find the mean time $T$ for a bond starting in level 0 to break. When may $1/T$ be used as a breaking rate?

**Answer.** Let $t_n$ be the mean time to reach level $n+1$ for the first time, starting from level $n$. Write $b_n=(n+1)s$ and $d_n=n(\gamma+s)$. The bond waits on average $1/(b_n+d_n)$ before leaving level $n$. With probability $d_n/(b_n+d_n)$ it leaves downwards, and must then climb back to $n$ and start again:

$$t_n=\frac{1}{b_n+d_n}+\frac{d_n}{b_n+d_n}\,(t_{n-1}+t_n).$$

Multiplying by $b_n+d_n$ and cancelling $d_nt_n$ gives

$$b_nt_n=1+d_nt_{n-1}. \qquad (1)$$

Define $w_n=(n+1)s\,t_n$ and $\rho=(\gamma+s)/s$. Since $w_{n-1}=n s\,t_{n-1}$, the last term of (1) is $n(\gamma+s)t_{n-1}=\rho w_{n-1}$. Hence

$$w_n=1+\rho w_{n-1},\qquad w_0=1,$$

which gives $w_n=1+\rho+\dots+\rho^n$. The bond must make each first passage in turn, so the mean times add:

$$T=\sum_{n=0}^{N-1}t_n=\sum_{n=0}^{N-1}\frac{1}{(n+1)s}\sum_{m=0}^{n}\rho^m. \qquad (2)$$

For weak excitation the populations of the unbroken levels settle into a fixed shape within a few lifetimes $\tau$. If breaking is far slower than this, the bond afterwards has a constant probability $R$ per unit time of breaking. Its survival probability is then $e^{-Rt}$, whose mean time is $1/R$, and the short settling stage hardly matters. So $R\simeq1/T$ when $T\gg\tau$.

## (b) The dependence on current

**Question.** Expand the rate for $x\ll1$ and $N\ge2$, including the first correction.

**Answer.** Here $\rho=(1+x)/x$ is large. The largest term in (2) has $n=m=N-1$. Two terms are smaller by one power of $\rho$: $m=N-2$ with $n=N-1$, and $m=N-2$ with $n=N-2$. Therefore

$$T=\frac{\rho^{N-1}}{Ns}\left[1+\frac1\rho+\frac{N}{N-1}\frac1\rho+O(\rho^{-2})\right].$$

To first order, $1/\rho=x$ inside the bracket, while

$$\rho^{N-1}=x^{-(N-1)}(1+x)^{N-1}=x^{-(N-1)}\left[1+(N-1)x+O(x^2)\right].$$

Combining the corrections and inverting,

$$R=Ns\,x^{N-1}\left[1-cx+O(x^2)\right],\qquad c=(N-1)+\frac{2N-1}{N-1}. \qquad (3)$$

The leading rate has a direct reading. Level $N-1$ has population $x^{N-1}$, and the last upward step from it has rate $Ns$. Since both $s$ and $x$ are proportional to $J$, the rate is proportional to $J^N$. This is the current-to-the-$N$ regime. It requires $cx\ll1$, which for a long ladder is stricter than $x\ll1$.

For $N=1$, equation (2) gives $R=s$, and the rate is linear in the current.

## (c) Long pulses at fixed mean current

**Question.** The current now flows for a fraction $D$ of the time and is zero otherwise. Its mean is held at $J$, and the electron energy distribution is unchanged, so that $\sigma$ is the same. Show that pulses long compared with the vibrational lifetime raise the average breaking rate by $D^{1-N}$. Find the first correction for finite excitation.

**Answer.** The current density during a pulse must be $J/D$. In a long pulse the populations spend almost all of the time in the steady shape belonging to $J/D$, so the breaking rate there is $R(J/D)$. Between pulses nothing breaks, because the final step needs an electron. The time average is

$$\overline R=D\,R(J/D)=D\,D^{-N}R(J)=D^{1-N}R(J). \qquad (4)$$

The factor $D^{-N}$ comes from the stronger current, and the factor $D$ from the shorter time for which it flows. For $N=1$ they cancel and pulsing changes nothing.

Including the correction in (3), with $x/D$ in place of $x$ during the pulse, the gain is

$$\frac{\overline R}{R}=D^{1-N}\frac{1-cx/D}{1-cx}\simeq D^{1-N}\left[1-cx\left(\frac1D-1\right)\right]. \qquad (5)$$

The correction is negative for $D<1$. The condition for the simple law is $cx/D\ll1$: the pulse itself, and not merely the mean current, must lie in the power-law regime. Very small duty cycles at fixed mean current eventually violate it.

The comparison matters. If the peak current is held fixed instead, switching it off for part of the time lowers the average rate by the factor $D$ for long pulses, and by as much as $D^N$ for very short periods.

Equation (4) also concerns the rate, not the number of bonds already broken. After a time $t$ the broken fraction is $1-e^{-\overline Rt}$. The ratio of broken fractions equals the ratio of rates while both fractions are small.

## (d) How long is a long pulse?

**Question.** For weak excitation, find the gain for any pulse length $t_{\rm on}$ and off-time $t_{\rm off}$. Recover the limits of long pulses and of very short periods.

**Answer.** Level $n$ has a population of order $x^n$. The terms in its rate equation that are of leading order are arrival from below and decay:

$$\frac{dP_n}{dt}=n s(t)P_{n-1}-n\gamma P_n. \qquad (6)$$

Decay from $n+1$ into $n$, and current-driven departure from $n$, are smaller by one power of the excitation. Try $P_n=a(t)^n$. The left side of (6) is $na^{n-1}\dot a$, and the right side is $na^{n-1}(s-\gamma a)$, so the trial form works for every level if

$$\dot a=s(t)-\gamma a.$$

The breaking rate at any instant is $Ns(t)a^{N-1}$.

During a pulse $s(t)=s/D$, so with $t$ counted from its start,

$$a(t)=\frac xD\left(1-q e^{-\gamma t}\right).$$

The constant $q$ follows from periodicity. Let $T_p=t_{\rm on}+t_{\rm off}$. The value at the end of the pulse, reduced by $e^{-\gamma t_{\rm off}}$, must equal the value at the start:

$$1-q=e^{-\gamma t_{\rm off}}-q e^{-\gamma T_p}
\quad\Longrightarrow\quad
q=\frac{1-e^{-\gamma t_{\rm off}}}{1-e^{-\gamma T_p}}.$$

Averaging $N(s/D)a^{N-1}$ over a period and dividing by the steady rate $Nsx^{N-1}$ gives the gain

$$G=\frac{D^{-N}}{T_p}\int_0^{t_{\rm on}}\left(1-q e^{-\gamma t}\right)^{N-1}dt. \qquad (7)$$

**Long pulses.** Compared with an integrand of 1, the integral loses some time at the start of each pulse, while the ladder fills. This loss is greatest for $q=1$, the case of a long off-time. With $y=1-e^{-\gamma t}$ and $dt=\tau\,dy/(1-y)$, the loss for a long pulse is then

$$\int_0^\infty\left[1-(1-e^{-\gamma t})^{N-1}\right]dt
=\tau\int_0^1\frac{1-y^{N-1}}{1-y}\,dy
=\tau\sum_{k=0}^{N-2}\int_0^1y^k\,dy=\tau H_{N-1},$$

where $H_m=1+\frac12+\dots+\frac1m$. Since $t_{\rm on}/T_p=D$,

$$G\simeq D^{1-N}\left(1-\frac{\tau H_{N-1}}{t_{\rm on}}\right). \qquad (8)$$

Equation (8) is the result for a long off-time. A shorter off-time makes $q<1$ and the loss smaller, so (8) then underestimates the gain, and the law $D^{1-N}$ needs no separate condition on $t_{\rm off}$. The requirement is $t_{\rm on}\gg\tau H_{N-1}$.

**Short periods.** If $T_p\ll\tau$, then $q\to t_{\rm off}/T_p=1-D$, and the exponential in (7) stays close to 1. The integrand becomes $D^{N-1}$, so

$$G\to D^{-N}\,D\,D^{N-1}=1.$$

The vibration cannot follow the pulses and responds to the mean current. Over a period $a$ swings by a fraction of about $\gamma t_{\rm off}$. The swing averages out at first order, and at second order the power $a^{N-1}$ gives $G-1\simeq N(N-1)(\gamma t_{\rm off})^2/24$. A long ladder therefore needs $Nt_{\rm off}$ to be no larger than about $\tau$: for $N=30$, $D=0.1$ and $T_p=0.1\tau$ the gain is still 1.3. As a test, the ladder's full rate equations were evolved for $N=4$, $D=0.25$, $x=10^{-5}$ and $t_{\rm on}=0.01\tau$. The gain was 1.0005, whereas the long-pulse law would give $4^3=64$.

## (e) A numerical case

**Question.** Take the Si–H stretch vibration with $\hbar\omega=0.26$ eV, a bond energy of 2.5 eV, $\tau=1$ ns and $\sigma=5\times10^{-20}$ cm$^2$. The mean current density is 20 MA/cm$^2$. Compare steady current with 1 µs pulses at $D=0.5$, including the broken fractions after ten years.

**Answer.** The number of steps is $2.5/0.26$ rounded up, so $N=10$. The excitation rate is

$$s=(1.248\times10^{26}\ \mathrm{cm^{-2}s^{-1}})(5\times10^{-20}\ \mathrm{cm^2})
=6.24\times10^6\ \mathrm{s^{-1}},$$

and $x=s\tau=0.00624$. The leading steady rate is

$$R=10\,(6.24\times10^6\ \mathrm{s^{-1}})(0.00624)^9
\simeq9.0\times10^{-13}\ \mathrm{s^{-1}}.$$

The full sum (2) gives $8.4\times10^{-13}$ s$^{-1}$. The reduction agrees with (3): $c=9+19/9=11.1$, so $cx=0.069$.

The ideal pulse gain is $0.5^{-9}=512$. Equation (5) reduces it to $512(1-0.0693)\simeq476.5$, while the full ladder gives 478 for very long pulses. Each pulse also loses about $H_9\tau=2.83$ ns, or 0.28% of its 1 µs length. Evolving the full ladder through the actual pulses gives a gain of 477 and an average rate of $4.0\times10^{-10}$ s$^{-1}$.

Equation (7), which assumes weak excitation, shows how the gain develops with pulse length at $D=0.5$:

| Pulse length | Gain |
|---|---|
| 0.01 ns | 1.00 |
| 1 ns | 6.84 |
| 10 ns | 367 |
| 100 ns | 498 |

A pulse of one lifetime gives little of the full gain, because the ninth power of $a$ penalizes an incompletely filled ladder.

After ten years the model has broken $2.6\times10^{-4}$ of the bonds under steady current and 0.118 under pulses. Their ratio is about 450, below the rate ratio of 477, because the pulsed case has begun to use up its unbroken bonds.

## (f) Validity and real devices

**Question.** Does the law depend on the harmonic rate factors? Estimate how the neglected processes alter the numerical case, and compare its parameters with those of a transistor.

**Answer.** Let the upward rates be $b_n=\beta_ns$ and the downward rates $d_n=\delta_n\gamma$, with arbitrary positive constants. Equation (1) still holds. For weak current its largest contribution comes from repeatedly keeping the second term:

$$T\simeq t_{N-1}\simeq\frac{d_1d_2\cdots d_{N-1}}{b_0b_1\cdots b_{N-1}}\propto s^{-N}.$$

The constants change the rate but not the long-pulse gain $D^{1-N}$. They do change how long a pulse must be. For a long off-time the time lost per pulse becomes $\tau\sum_{n=1}^{N-1}1/\delta_n$. This equals $\tau H_{N-1}$ for $\delta_n=n$, but for $N=10$ and $\delta_n=1$ it is $9\tau$ instead of $2.83\tau$. What matters is that $N$ successive steps are each linear in current and that decay dominates between them.

**Heat-driven steps.** Detailed balance adds $\gamma e^{-\hbar\omega/k_BT_L}$ to $s$ in the upward rates, where $T_L$ is the lattice temperature. Relative to the steady current-driven part this is 0.0069 at 300 K and 0.082 at 398 K. Pulsing does not amplify the thermal part, so the long-pulse gain falls from 478 to 462 at 300 K and to 325 at 398 K, with $\tau$ held fixed. These figures charge every thermal step the full 0.26 eV. The last step, from level 9, needs only $2.5-9(0.26)=0.16$ eV. Charged that energy, its thermal part is 0.33 of the current-driven part at 300 K and 1.5 at 398 K, and the gains fall to about 406 and 236. This still gives the thermal last step the prefactor $N\gamma$. If the escape over 0.16 eV instead has an assumed attempt frequency of $10^{13}$ s$^{-1}$, heat outruns the electron on that step. The steady rate at 300 K then rises to about $9\times10^{-11}$ s$^{-1}$, one power of the current is lost, and the gains are about 233 and 170. The figures that follow again use the full quantum. If the lattice is 20 K hotter during pulses than its 300 K steady value, an assumed figure, the gain is 476, again with $\tau$ held fixed. This rise is fragile. The rate varies as $\tau^{9}$, so a lifetime shorter by only 0.3% cancels it. A multiphonon decay speeds up on heating: for an assumed decay into three bending quanta of 630 cm$^{-1}$ and one phonon of 210 cm$^{-1}$, the Bose factors shorten $\tau$ by about 7% and the gain falls to about 257.

**Two-quantum jumps.** A jump that replaces two single steps lowers the power of the current. Suppose its strength is 0.01 of the single-quantum process, reduced by a thermal tail factor of 0.0096 because 0.52 eV exceeds the 0.4 eV available from an assumed drain voltage of 0.4 V. The steady rate then rises to $1.2\times10^{-12}$ s$^{-1}$ and the gain falls to 408. These figures charge every jump the full 0.52 eV. The last jump, from level 8, needs only $2.5-8(0.26)=0.42$ eV to break the bond, so its tail factor at 300 K is about 0.46. The oscillator factor for a two-quantum jump from level 8, relative to that from level 0, is $9\cdot10/2=45$. With level 8 populated as $x^8$, this jump alone would add about $0.01(0.46)(45)\,s\,x^8\simeq3\times10^{-12}$ s$^{-1}$. That part varies as $J^9$ and would pull the gain further down, towards $2^8=256$. The strength is an illustrative assumption, so this shows sensitivity and is not a bound.

**Direct breaking.** With the same cross section and thermal tail, a single electron breaks the bond from level 0 at an estimated $3\times10^{-29}$ s$^{-1}$, which is negligible. The same rule is not negligible from a high level. From level 8 only 0.42 eV remains, so the rate is about $0.46\,s\,x^8\simeq6.6\times10^{-12}$ s$^{-1}$ at leading order, some eight times the ladder rate. Allowing such a final electron from every level gives a steady rate of $7\times10^{-12}$ s$^{-1}$ and a gain near 270. Whether this route dominates depends on its unknown cross section. Electron–electron scattering, which can populate higher energies, is not included.

**Anharmonicity.** A Morse well with the same first quantum and bond energy has 19 steps, because its levels crowd together near the top. With the harmonic rate factors retained and thermal steps included at 300 K, its steady rate is only $9\times10^{-21}$ s$^{-1}$. Yet its gain is 501, far from $2^{18}$. Heat outruns the steady current on any step whose energy is below $k_BT_L\ln(1/x)$, here about half the first quantum. Since the Morse spacing falls linearly, roughly the upper half of the steps is heat-driven and adds no power of the current. The exponent therefore counts current-limited steps, not all bound levels.

**The real case.** The vibrational quantum and nanosecond lifetime are rough typical values for Si–H. The bond energy of 2.5 eV is a model value for the interface and lies below the dissociation energy of a free Si–H bond. A frozen-core MP2 estimate for silane in the small cc-pVDZ basis gives an electronic dissociation energy of 3.83 eV, and CCSD(T) adds 0.13 eV in the same basis. After removing roughly 0.27 eV of zero-point energy, the two values are about 3.6 and 3.7 eV. They would mean 14 and 15 steps and ideal gains of $2^{13}$ and $2^{14}$. Neither value is converged with respect to the basis. A larger basis usually raises such an energy, so this count is probably a lower estimate. A density of 20 MA/cm$^2$ corresponds to 0.4 mA per µm of transistor width in a channel 2 nm thick. The cross section is a chosen model value, and at leading order doubling it multiplies the rate by $2^{10}=1024$. The ten-year fractions are therefore illustrations, not lifetime predictions. Taking the stretch as the breaking coordinate is itself an assumption. For a ladder of 630 cm$^{-1}$ (0.078 eV) bending quanta the thermal factor at 300 K is 0.049, about eight times $x$, so heat drives every step. With an assumed barrier of 1.5 eV (20 steps) and the same $\sigma$, the gain at $D=0.5$ is then only about 4 for $\tau=1$ ns and 1.0 for $\tau=10$ ps. The leading gain does not contain $\sigma$. The first correction depends on the assumed equality of electron-driven up and down rates. If the downward strength is $\kappa s$, the term $N-1$ in $c$ becomes $\kappa(N-1)$. The phase-space estimate $\kappa=(0.4+0.26)/(0.4-0.26)\simeq4.7$ lowers the long-pulse gain from 478 to about 390.

The drain voltage of 0.4 V is low for silicon logic. At about 1 V, an electron could supply the remaining $2.5-6(0.26)=0.94$ eV from level 6. Six single-quantum steps and one final electron give a rate proportional to $J^7$. If that route dominates, the gain at $D=0.5$ is $2^6=64$ instead of 512. At 1 V the two-quantum jumps also lose their thermal tail. With the strength 0.01 assumed above, which exceeds $x$, they combine with the final-electron route to lower the exponent further to about 5 and the gain to about 19. Three-quantum jumps (0.78 eV) lose their tail as well, and at an assumed strength of $10^{-4}$ they bring the gain to about 14. Changing the gate voltage to make pulses may also alter the electron energies, and broken bonds may recapture hydrogen. Using $D^{1-N}$ to convert steady stress into pulsed stress thus requires one exponent that holds over the whole range from the mean current $J$ to the pulse current $J/D$, pulses long compared with the filling time of the ladder ($\tau H_{N-1}$ for harmonic rates), and fixed temperature and electron energies. At $D=0.1$ the full ladder of part (e) gives a long-pulse gain of $5.5\times10^8$, whereas the local exponents 9.93 at $J$ and 9.35 at $J/D$ would give $8.5\times10^8$ and $2.2\times10^8$. This case only illustrates the model. Its pulse current of 200 MA/cm$^2$, or 4 mA per µm, needs about $2.5\times10^{13}$ electrons per cm$^2$ at an assumed speed of $10^7$ cm/s. That implies a field of about 12 MV/cm in SiO$_2$, in the range of oxide breakdown. Logic switching can fail the pulse-length condition: for 0.5 ns pulses at $D=0.5$, a 1 GHz clock, the gain is only about 2. The remaining values are in the numerical output below.

## Computed results

```
vibrational quantum: 0.26 eV
bond energy: 2.5 eV
steps N: 10
lifetime: 1.0 ns
mean current density: 20 MA/cm2
cross section: 5.0e-20 cm2
drain voltage: 0.4 V
duty cycle D: 0.50
pulse length: 1.0 us
electron flux: 1.248e+26 1/(cm2 s)
excitation rate s, steady: 6.242e+06 1/s
x steady: 0.00624
x in pulse: 0.01248
coefficient c: 11.111
steady rate, leading formula: 8.972e-13 1/s
steady rate, full ladder: 8.373e-13 1/s
rate during pulse, full ladder: 8.004e-10 1/s
average pulsed rate, evolved: 3.991e-10 1/s
gain D^(1-N): 512.0
gain with first-order correction: 476.5
gain, full ladder, long pulse: 478.0
gain, evolved, actual pulse: 476.7
harmonic sum H_(N-1): 2.829
time lost per pulse: 2.83 ns
weak-drive gain, 0.01 ns pulse: 1.00
weak-drive gain, 1 ns pulse: 6.84
weak-drive gain, 10 ns pulse: 367.18
weak-drive gain, 100 ns pulse: 497.52
broken in 10 years, steady: 2.640e-04
broken in 10 years, pulsed: 0.1183
test N=4, D=0.25, t_on=0.01 lifetime, gain: 1.0005
neglected effects:
thermal/current step ratio, 300 K: 0.0069
thermal/current step ratio, 398 K: 0.0817
steady rate with thermal steps, 300 K: 8.965e-13 1/s
gain with thermal steps, 300 K: 461.9
steady rate with thermal steps, 398 K: 1.835e-12 1/s
gain with thermal steps, 398 K: 325.2
gain, pulse 20 K hotter than 300 K: 475.9
assumed two-quantum strength: 0.01
two-quantum energy-tail factor: 0.0096
steady rate with two-quantum jumps: 1.167e-12 1/s
gain with two-quantum jumps: 408.0
direct one-electron rate, estimate: 3.3e-29 1/s
Morse well, number of steps: 19
Morse well, steady rate at 300 K: 9.079e-21 1/s
Morse well, gain at 300 K: 500.8
```
